# Bound state of a weak one-site attraction on a square lattice: test program

```python
"""
Result under test: a particle on a square lattice (hopping amplitude -t)
with one site of energy -U has one state below the band, at depth
    D -> 32 t exp(-4 pi t / U)      as U/t -> 0,
with next-order factor 1 - (D0/4t)(2 pi t/U - 1/2), D0 the leading depth.
Symbols: t hopping, U attraction, D depth below the band bottom,
g(D) zone average of 1/(band energy - band bottom + D); bound state: U g(D) = 1.
tp: diagonal hopping, tz: hopping between the layers of an infinite stack.
The band bottom is -4t for the model itself, -4t-4tp with diagonal hopping
and -4t-2tz for the infinite stack.
Energies are in eV where a unit is printed, lengths in angstrom.
"""
import numpy as np
import scipy.sparse as sp
from math import comb
from scipy.sparse.linalg import eigsh
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ellipkm1
from scipy import constants

pi = np.pi


def green_sum(depth, t, n_grid, tp=0.0, power=1):
    """Zone average from its definition, on a midpoint grid."""
    k = (np.arange(n_grid // 2) + 0.5) * 2 * pi / n_grid
    cx = np.cos(k)[:, None]
    cy = np.cos(k)[None, :]
    excess = 2 * t * (2 - cx - cy) + 4 * tp * (1 - cx * cy)
    return np.mean(1.0 / (excess + depth) ** power)


def green_single_integral(depth, t):
    d = depth / (4 * t)

    def integrand(theta):
        s2 = np.sin(theta) ** 2
        return 1 / np.sqrt((d + s2) * (1 + d + s2))
    return quad(integrand, 0, pi / 2, epsabs=1e-12, limit=200)[0] / (2 * pi * t)


def green_elliptic(depth, t):
    w = 4 * t + depth
    y = depth * (8 * t + depth) / w**2
    return 2 / (pi * w) * ellipkm1(y)


def leading_depth(U, t):
    return 32 * t * np.exp(-4 * pi * t / U)


def relative_correction(U, t):
    return leading_depth(U, t) / (4 * t) * (2 * pi * t / U - 0.5)


def full_depth(U, t):
    d0 = leading_depth(U, t)
    f = lambda logd: U * green_elliptic(np.exp(logd), t) - 1
    return np.exp(brentq(f, np.log(0.01 * d0), np.log(1.5 * d0), xtol=1e-13))


def lattice_hamiltonian(size, t, U):
    """Periodic square lattice with the attractive site at the origin."""
    one = np.ones(size - 1)
    ring = sp.diags([one, one], [1, -1]).tolil()
    ring[0, size - 1] = 1
    ring[size - 1, 0] = 1
    eye = sp.identity(size)
    ham = (-t * (sp.kron(ring, eye) + sp.kron(eye, ring))).tolil()
    ham[0, 0] = -U
    return ham.tocsc()


def layered_green(depth, t, tz):
    f = lambda q: green_elliptic(depth + 4 * tz * np.sin(q / 2) ** 2, t)
    return quad(f, 0, pi, epsabs=1e-10, epsrel=1e-10, limit=300)[0] / pi


def layered_depth(U, t, tz):
    d0 = leading_depth(U, t)
    f = lambda d: U * layered_green(d, t, tz) - 1
    return brentq(f, 1e-3 * d0, 1.5 * d0, xtol=1e-13)


def critical_interlayer(U, t):
    d0 = leading_depth(U, t)
    f = lambda tz: U * layered_green(0.0, t, tz) - 1
    return brentq(f, 0.2 * d0, 3 * d0, xtol=1e-13)


# Closed forms of the zone average against the defining double sum
for depth in (0.05, 0.3, 2.0):
    direct = green_sum(depth, 1.0, 400)
    assert abs(green_single_integral(depth, 1.0) / direct - 1) < 1e-9
    assert abs(green_elliptic(depth, 1.0) / direct - 1) < 1e-9

# The constant that fixes the factor 32
remainder = quad(lambda s: (1 / np.sqrt(1 - s**4) - 1) / s, 0, 1)[0]
assert abs(remainder - 0.5 * np.log(2)) < 1e-7

# Closed walks on the lattice, counted step by step
walks = np.zeros((25, 25), dtype=np.int64)
walks[12, 12] = 1
for step in range(1, 11):
    walks = (np.roll(walks, 1, 0) + np.roll(walks, -1, 0)
             + np.roll(walks, 1, 1) + np.roll(walks, -1, 1))
    if step % 2 == 0:
        assert walks[12, 12] == comb(step, step // 2) ** 2

# Leading law and its correction, from the defining sum (t = 1):
# choose a depth, find the attraction that gives it, compare with the law
previous_error = np.inf
limit_rows = []
for depth, n_grid in ((1e-1, 400), (1e-2, 800), (1e-3, 1200), (1e-4, 3200)):
    U_needed = 1 / green_sum(depth, 1.0, n_grid)
    ratio = depth / leading_depth(U_needed, 1.0)
    eta = relative_correction(U_needed, 1.0)
    assert abs(ratio - 1) < previous_error
    assert abs(ratio - (1 - eta)) < 3 * eta**2
    previous_error = abs(ratio - 1)
    limit_rows.append((depth, U_needed, ratio, 1 - eta))
assert previous_error < 1e-3

# Site weight in the weak limit, from the defining sum
small = 1e-3
U_small = 1 / green_sum(small, 1.0, 1200)
weight_small = 1 / (U_small**2 * green_sum(small, 1.0, 1200, power=2))
assert abs(weight_small / (4 * pi * small / U_small**2) - 1) < 2e-3

# Infinite stack of layers in the weak limit
U_weak = 1.2
d0_weak = leading_depth(U_weak, 1.0)
tz_weak = 0.3 * d0_weak
law_layers = (d0_weak - tz_weak) ** 2 / d0_weak
assert abs(layered_depth(U_weak, 1.0, tz_weak) / law_layers - 1) < 0.01
assert abs(critical_interlayer(U_weak, 1.0) / d0_weak - 1) < 0.01

# Worked example
t, U, spacing = 0.5, 1.0, 4.0
D0 = leading_depth(U, t)
D1 = D0 * (1 - relative_correction(U, t))
D = full_depth(U, t)

# Exactly one state leaves the band, and only downwards
levels = np.linalg.eigvalsh(lattice_hamiltonian(20, t, U).toarray())
assert np.sum(levels < -4 * t - 1e-9) == 1
assert levels[-1] < 4 * t + 1e-9

# Diagonalization of a large periodic lattice
size = 101
start = np.random.default_rng(1).normal(size=size * size)
energies, vectors = eigsh(lattice_hamiltonian(size, t, U), k=2,
                          sigma=-4 * t - 2 * D0, v0=start)
order = np.argsort(energies)
D_lattice = -4 * t - energies[order[0]]
assert energies[order[1]] > -4 * t - 1e-9
assert abs(D_lattice - D) < 1e-8
psi = vectors[:, order[0]].reshape(size, size)
weight_lattice = psi[0, 0] ** 2
weight = 1 / (U**2 * green_sum(D, t, 400, power=2))
assert abs(weight_lattice - weight) < 1e-6
columns = np.abs(psi.sum(axis=1))
kappa_lattice = np.log(columns[3] / columns[4])
kappa = np.arccosh(1 + D / (2 * t))
assert abs(kappa_lattice - kappa) < 1e-6

# Effects outside the model, for the example's numbers
tp = 0.05
depth_tp = {}
for value in (tp, -tp):
    f = lambda d: U * green_sum(d, t, 600, tp=value) - 1
    depth_tp[value] = brentq(f, 1e-3, 0.5, xtol=1e-11)
tz = 0.005
D_layers = layered_depth(U, t, tz)
tz_critical = critical_interlayer(U, t)
boltzmann = constants.k / constants.e

print("EXAMPLE")
print(f"hopping t = {t:.3f} eV")
print(f"attraction U = {U:.3f} eV")
print(f"lattice constant = {spacing:.2f} angstrom")
print(f"band bottom = {-4*t:.3f} eV")
print(f"exponent 4 pi t/U = {4*pi*t/U:.5f}")
print(f"leading depth D0 = {D0:.6f} eV")
print(f"relative correction = {relative_correction(U, t):.5f}")
print(f"corrected depth = {D1:.6f} eV")
print(f"full depth D = {D:.6f} eV")
print(f"full depth D = {1000*D:.3f} meV")
print(f"lattice diagonalization depth = {D_lattice:.6f} eV")
print(f"lattice size = {size} x {size} sites")
print(f"leading/full depth = {D0/D:.5f}")
print(f"bound-state energy = {-4*t-D:.6f} eV")
print(f"kappa (per lattice constant) = {kappa:.5f}")
print(f"kappa from lattice state = {kappa_lattice:.5f}")
print(f"decay length of the amplitude's column sums = {spacing/kappa:.3f} angstrom")
print(f"site weight, full = {weight:.5f}")
print(f"site weight, lattice state = {weight_lattice:.5f}")
print(f"site weight, leading law = {4*pi*t*D/U**2:.5f}")
print("RANGE OF THE LAW: U/t, full D/t, leading D0/t, D0/D")
for u in (0.5, 1.0, 1.5, 2.0, 3.0, 4.0):
    exact, lead = full_depth(u, 1.0), leading_depth(u, 1.0)
    print(f"{u:.1f}  {exact:.5e}  {lead:.5e}  {lead/exact:.6f}")
print("LIMIT FROM DIRECT SUM: D/t, U/t, D/D0, corrected D/D0")
for row in limit_rows:
    print(f"{row[0]:.0e}  {row[1]:.6f}  {row[2]:.7f}  {row[3]:.7f}")
print(f"remainder integral = {remainder:.6f}")
print("EFFECTS OUTSIDE THE MODEL (depths from the shifted band bottom)")
print(f"depth, diagonal hopping +{tp:.2f} eV = {depth_tp[tp]:.5f} eV")
print(f"depth, diagonal hopping -{tp:.2f} eV = {depth_tp[-tp]:.5f} eV")
print(f"interlayer hopping tz = {tz:.4f} eV")
print(f"depth with tz, full = {D_layers:.5f} eV")
print(f"depth with tz, weak law = {(D0-tz)**2/D0:.5f} eV")
print(f"tz that destroys binding in an infinite stack = {tz_critical:.5f} eV")
print(f"thermal energy at 300 K = {boltzmann*300:.5f} eV")
print(f"temperature with kT = D: {D/boltzmann:.1f} K")
print("PASS")
```

Running it gives:

```
EXAMPLE
hopping t = 0.500 eV
attraction U = 1.000 eV
lattice constant = 4.00 angstrom
band bottom = -2.000 eV
exponent 4 pi t/U = 6.28319
leading depth D0 = 0.029879 eV
relative correction = 0.03946
corrected depth = 0.028700 eV
full depth D = 0.028766 eV
full depth D = 28.766 meV
lattice diagonalization depth = 0.028766 eV
lattice size = 101 x 101 sites
leading/full depth = 1.03868
bound-state energy = -2.028766 eV
kappa (per lattice constant) = 0.23929
kappa from lattice state = 0.23929
decay length of the amplitude's column sums = 16.716 angstrom
site weight, full = 0.17539
site weight, lattice state = 0.17539
site weight, leading law = 0.18074
RANGE OF THE LAW: U/t, full D/t, leading D0/t, D0/D
0.5  3.89170e-10  3.89170e-10  1.000000
1.0  1.11577e-04  1.11595e-04  1.000161
1.5  7.30947e-03  7.35890e-03  1.006762
2.0  5.75327e-02  5.97582e-02  1.038682
3.0  4.12076e-01  4.85268e-01  1.177616
4.0  1.04588e+00  1.38285e+00  1.322186
LIMIT FROM DIRECT SUM: D/t, U/t, D/D0, corrected D/D0
1e-01  2.200936  0.9429286  0.9375674
1e-02  1.558701  0.9912132  0.9910941
1e-03  1.211529  0.9988292  0.9988271
1e-04  0.991357  0.9998541  0.9998540
remainder integral = 0.346574
EFFECTS OUTSIDE THE MODEL (depths from the shifted band bottom)
depth, diagonal hopping +0.05 eV = 0.01201 eV
depth, diagonal hopping -0.05 eV = 0.06327 eV
interlayer hopping tz = 0.0050 eV
depth with tz, full = 0.01962 eV
depth with tz, weak law = 0.02072 eV
tz that destroys binding in an infinite stack = 0.02815 eV
thermal energy at 300 K = 0.02585 eV
temperature with kT = D: 333.8 K
PASS
```
